# Comment on estimating k-point convergence from the indirect gap: verification in Python

```python
"""
Result under test: for the coupled insulating chains below, with finite-range
hopping and integer occupations, the error of the filled-band energy on N equally
spaced k-points decays as (power of N) * exp(-kappa*N). Here kappa is the smallest
|Im k| at which a filled and an empty band meet in a branch point. In the two-band
chain the site occupation follows the same exponential. A scalar dispersion added
to all bands can change the indirect gap but not kappa. A long-range scalar
dispersion can still slow the energy through a nearer singularity of its own
(limit 2). Sums that combine energies at different k are not covered.

Two-band chain: hoppings t1 (inside cell) and t2 (between cells), site energies
+delta (site A) and -delta (site B), scalar dispersion 2*s*cos(k).
D(k) = A + B*cos(k) is the squared half-splitting, A = t1^2+t2^2+delta^2, B = 2*t1*t2.
Energies in eV, k and kappa in units of 1/a (a = lattice constant).
"""
import numpy as np
from scipy.optimize import newton
from scipy.special import ellipe


def grid(n):
    return 2 * np.pi * np.arange(n) / n


def cosine(s):
    return lambda k: 2 * s * np.cos(k)


def hamiltonian(k, chain, scalar):
    """Bloch matrix, analytic in k, so complex k is allowed."""
    t1, t2, delta = chain
    k = np.atleast_1d(k)
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 0] = scalar(k) + delta
    h[:, 1, 1] = scalar(k) - delta
    h[:, 0, 1] = t1 + t2 * np.exp(-1j * k)
    h[:, 1, 0] = t1 + t2 * np.exp(1j * k)
    return h


def bands(n, chain, scalar):
    return np.linalg.eigvalsh(hamiltonian(grid(n), chain, scalar))


def coefficients(chain):
    t1, t2, delta = chain
    return t1**2 + t2**2 + delta**2, 2 * t1 * t2


def kappa_formula(chain):
    A, B = coefficients(chain)
    return np.arccosh(A / B)


def exact_energy(chain):
    """Brillouin-zone average of the lower band when the scalar part has zero mean."""
    A, B = coefficients(chain)
    return -2 / np.pi * np.sqrt(A + B) * ellipe(2 * B / (A + B))


def energy_error(n, chain, scalar, scalar_mean=0.0):
    return bands(n, chain, scalar)[:, 0].mean() - exact_energy(chain) - scalar_mean


def occupation_A(n, chain, scalar):
    vectors = np.linalg.eigh(hamiltonian(grid(n), chain, scalar))[1]
    return np.mean(np.abs(vectors[:, 0, 0])**2)


def rate(e1, e2, n1, n2, power):
    """Exponential rate for errors of the form n^(-power)*exp(-rate*n)."""
    return (np.log(abs(e1 / e2)) - power * np.log(n2 / n1)) / (n2 - n1)


def points_needed(chain, scalar, target=1e-6):
    bad = [n for n in range(2, 61) if abs(energy_error(n, chain, scalar)) > target]
    return max(bad) + 1


def band_edges(chain, scalar):
    e = bands(2000, chain, scalar)
    return e[:, 0].max(), e[:, 1].min()


def fixed_energy_rate(energy, chain, s):
    """Smallest |Im k| among solutions of det(H(k)-energy)=0."""
    A, B = coefficients(chain)
    x = np.roots([4 * s**2, -(4 * s * energy + B), energy**2 - A])
    return np.min(np.abs(np.arccos(x.astype(complex)).imag))


# ---- main chain: three indirect gaps, one rate ----
main = (1.0, 0.8, 0.3)
A, B = coefficients(main)
kappa = kappa_formula(main)
W = np.sqrt(A + B)
direct = np.min(np.diff(bands(2000, main, cosine(0.0)), axis=1))
velocity = np.sqrt(main[0] * main[1])
assert abs(kappa - 2 * np.arcsinh(direct / (4 * velocity))) < 1e-10
print("Main chain t1, t2, delta =", *main, "eV")
print(f"A = {A:.4f} eV^2, B = {B:.4f} eV^2, A/B = {A/B:.5f}")
print(f"smallest direct gap = {direct:.4f} eV, W = {W:.4f} eV")
print(f"kappa from branch point = {kappa:.4f} /a")
print(f"small-gap estimate of kappa = {direct/(2*velocity):.4f} /a")
print(f"exact lower-band energy for s=0: {exact_energy(main):.8f} eV")
print(f"indirect gap closes at s = {(W + direct/2)/4:.4f} eV")

s_values = (0.0, 0.45, 0.54)
reference_errors = None
for s in s_values:
    sc = cosine(s)
    top, bottom = band_edges(main, sc)
    gap = bottom - top
    assert gap > 0
    assert abs(gap - min(direct, direct / 2 + W - 4 * s)) < 1e-10

    def discriminant(k):
        h = hamiltonian(k, main, sc)[0]
        return np.trace(h)**2 - 4 * (h[0, 0] * h[1, 1] - h[0, 1] * h[1, 0])

    k_meet = newton(discriminant, np.pi + 0.5j, x1=np.pi + 0.45j, tol=1e-12)
    assert abs(k_meet - (np.pi + 1j * kappa)) < 1e-8
    errors = np.array([energy_error(n, main, sc) for n in (20, 40)])
    measured = rate(errors[0], errors[1], 20, 40, 1.5)
    assert abs(measured / kappa - 1) < 0.01      # remainder of relative order 1/N
    if reference_errors is None:
        reference_errors = errors
    assert np.max(np.abs(errors - reference_errors)) < 2e-14
    levels = np.sort(bands(40, main, sc).ravel())
    assert abs(levels[:40].mean() - bands(40, main, sc)[:, 0].mean()) < 1e-13
    mid = fixed_energy_rate((top + bottom) / 2, main, s)
    inside = np.linspace(top, bottom, 2003)[1:-1]
    best = max(fixed_energy_rate(e, main, s) for e in inside)
    if s == 0:
        assert abs(best - kappa) < 1e-6
    else:
        assert best < kappa
    print(f"s = {s:.2f} eV: indirect gap = {gap:.4f} eV")
    print(f"  energy error N=20: {errors[0]:.4e} eV, N=40: {errors[1]:.4e} eV")
    print(f"  measured rate = {measured:.4f} /a, N for 1e-6 eV = {points_needed(main, sc)}")
    print(f"  Green-function rate: midgap {mid:.4f} /a, largest in gap {best:.4f} /a")

small_gap = gap
k = grid(4000)
G = np.linalg.inv((top + bottom) / 2 * np.eye(2) - hamiltonian(k, main, sc))
norms = [np.linalg.norm(np.mean(np.exp(1j * k * R)[:, None, None] * G, axis=0))
         for R in (60, 100)]
green_measured = rate(norms[0], norms[1], 60, 100, 0)
assert abs(green_measured / mid - 1) < 0.01
print(f"midgap Green function at s=0.54 eV, measured rate = {green_measured:.4f} /a")

# ---- prefactors of the asymptotic laws ----
ratios = []
for n, err in zip((20, 40), reference_errors):
    law = (-1)**n * np.sqrt(B * np.sinh(kappa) / np.pi) * n**-1.5 * np.exp(-kappa * n)
    ratios.append(err / law)
assert abs(ratios[1] - 1) < 0.03 and abs(ratios[1] - 1) < 0.6 * abs(ratios[0] - 1)
odd_law = -np.sqrt(B * np.sinh(kappa) / np.pi) * 31**-1.5 * np.exp(-31 * kappa)
assert abs(energy_error(31, main, cosine(0.54)) / odd_law - 1) < 0.04
print(f"energy error / asymptotic law: N=20 {ratios[0]:.4f}, N=40 {ratios[1]:.4f}")
occ_exact = occupation_A(400, main, cosine(0.0))
occ_error = occupation_A(40, main, cosine(0.54)) - occ_exact
occ_law = -main[2] * np.exp(-40 * kappa) / np.sqrt(np.pi * 40 * B * np.sinh(kappa))
assert abs(occ_error / occ_law - 1) < 0.02
print(f"A-site occupation = {occ_exact:.6f}, error at N=40 = {occ_error:.4e}")
print(f"occupation error / asymptotic law at N=40 = {occ_error/occ_law:.4f}")

# ---- equal indirect gap, different rate; equal direct gap, different rate ----
second = (1.0, 0.4, 0.3)
A2, B2 = coefficients(second)
s2 = (np.sqrt(A2 + B2) + np.sqrt(A2 - B2) - small_gap) / 4
top2, bottom2 = band_edges(second, cosine(s2))
assert abs(bottom2 - top2 - small_gap) < 1e-10
e2 = [energy_error(n, second, cosine(s2)) for n in (8, 20)]
r2 = rate(e2[0], e2[1], 8, 20, 1.5)
assert abs(r2 / kappa_formula(second) - 1) < 0.01
print("Second chain t1, t2, delta =", *second, f"eV, s = {s2:.4f} eV")
print(f"  indirect gap = {bottom2-top2:.4f} eV, kappa = {kappa_formula(second):.4f} /a")
print(f"  measured rate = {r2:.4f} /a, N for 1e-6 eV = {points_needed(second, cosine(s2))}")

third = (0.5, 0.3, 0.3)
direct3 = np.min(np.diff(bands(2000, third, cosine(0.0)), axis=1))
assert abs(direct3 - direct) < 1e-10
e3 = [energy_error(n, third, cosine(0.0)) for n in (10, 22)]
r3 = rate(e3[0], e3[1], 10, 22, 1.5)
assert abs(r3 / kappa_formula(third) - 1) < 0.01
print("Third chain t1, t2, delta =", *third, "eV, s = 0")
print(f"  smallest direct gap = {direct3:.4f} eV, kappa = {kappa_formula(third):.4f} /a")
print(f"  measured rate = {r3:.4f} /a")

# ---- three-site cell: only filled-empty meetings count ----
t12, t23, t31, v3 = 0.7, 1.0, 1.0, 1.0


def trimer(k):
    k = np.atleast_1d(k)
    h = np.zeros((len(k), 3, 3), complex)
    h[:, 2, 2] = v3
    h[:, 0, 1] = h[:, 1, 0] = t12
    h[:, 1, 2] = h[:, 2, 1] = t23
    h[:, 2, 0] = t31 * np.exp(1j * k)
    h[:, 0, 2] = t31 * np.exp(-1j * k)
    return h


def trimer_sum(n, filled):
    return np.linalg.eigvalsh(trimer(grid(n)))[:, :filled].sum(axis=1).mean()


P = np.real(np.poly(trimer(np.pi / 2)[0]))       # cos(k)=0 isolates P(E)
meeting = np.sort(np.roots(np.polyder(P)).real)
k12, k23 = np.arccosh(np.abs(np.polyval(P, meeting)) / (2 * t12 * t23 * t31))
trimer_rates = []
for filled, n1, n2, expected in ((1, 60, 100, k12), (2, 8, 18, k23)):
    exact = trimer_sum(400, filled)
    r = rate(trimer_sum(n1, filled) - exact, trimer_sum(n2, filled) - exact, n1, n2, 1.5)
    assert abs(r / expected - 1) < 0.02
    trimer_rates.append(r)
assert k12 < k23
print(f"Three-site cell: t12, t23, t31 = {t12}, {t23}, {t31} eV; site energies 0, 0, {v3} eV")
print(f"  meeting energies E* = {meeting[0]:.4f}, {meeting[1]:.4f} eV")
print(f"  bands 1-2 meet at {k12:.4f} /a, bands 2-3 meet at {k23:.4f} /a")
print(f"  measured rate: 1 filled {trimer_rates[0]:.4f} /a, 2 filled {trimer_rates[1]:.4f} /a")

# ---- limit 1: bands that meet without coupling have no branch point ----


def crossing_energy(n, coupling):
    f = 2 + np.cos(grid(n))
    h = np.zeros((n, 2, 2))
    h[:, 0, 0], h[:, 1, 1] = f, -f
    h[:, 0, 1] = h[:, 1, 0] = coupling
    return np.linalg.eigvalsh(h)[:, 0].mean()


free, coupled = [crossing_energy(6, c) - crossing_energy(200, c) for c in (0.0, 0.3)]
assert abs(free) < 1e-14 and abs(coupled) > 1e-7
print("Bands +-(2+cos k) eV, energy error at N=6:")
print(f"  coupling 0: below 1e-14 eV; coupling 0.3 eV: {coupled:.3e} eV")

# ---- limit 2: scalar dispersion with its own nearer singularity ----
r_decay, c = 0.8, 0.05


def long_range(k):
    return c * (1 - r_decay**2) / (1 - 2 * r_decay * np.cos(k) + r_decay**2)


top_l, bottom_l = band_edges(main, long_range)
assert bottom_l > top_l
el = [energy_error(n, main, long_range, c) for n in (20, 40)]
rl = rate(el[0], el[1], 20, 40, 0)
assert abs(rl / -np.log(r_decay) - 1) < 0.01
assert abs(occupation_A(20, main, long_range) - occupation_A(20, main, cosine(0))) < 1e-13
print(f"Scalar hopping {c}*{r_decay}^|R| eV: own singularity at {-np.log(r_decay):.4f} /a")
print(f"  indirect gap = {bottom_l-top_l:.4f} eV, measured energy rate = {rl:.4f} /a")

# ---- limit 3: closed indirect gap, lowest N of 2N levels filled ----
s_metal = 0.70


def ground_energy(n):
    return np.sort(bands(n, main, cosine(s_metal)).ravel())[:n].sum() / n


top_m, bottom_m = band_edges(main, cosine(s_metal))
assert bottom_m < top_m
metal_exact = ground_energy(100001)
worst = [max(abs(ground_energy(n) - metal_exact) for n in range(lo, hi + 1))
         for lo, hi in ((40, 60), (160, 240))]
assert worst[1] > 1e-7 and 8 < worst[0] / worst[1] < 32   # 16 for an N^-2 envelope
print(f"s = {s_metal:.2f} eV: indirect gap = {bottom_m-top_m:.4f} eV (overlap)")
print(f"  largest error N=40-60: {worst[0]:.3e} eV, N=160-240: {worst[1]:.3e} eV")
print(f"  ratio of these errors = {worst[0]/worst[1]:.2f}")

print("verified")
```

Printed output:

```
Main chain t1, t2, delta = 1.0 0.8 0.3 eV
A = 1.7300 eV^2, B = 1.6000 eV^2, A/B = 1.08125
smallest direct gap = 0.7211 eV, W = 1.8248 eV
kappa from branch point = 0.4004 /a
small-gap estimate of kappa = 0.4031 /a
exact lower-band energy for s=0: -1.21924561 eV
indirect gap closes at s = 0.5463 eV
s = 0.00 eV: indirect gap = 0.7211 eV
  energy error N=20: 1.7840e-06 eV, N=40: 2.0496e-10 eV
  measured rate = 0.4016 /a, N for 1e-6 eV = 22
  Green-function rate: midgap 0.4004 /a, largest in gap 0.4004 /a
s = 0.45 eV: indirect gap = 0.3854 eV
  energy error N=20: 1.7840e-06 eV, N=40: 2.0496e-10 eV
  measured rate = 0.4016 /a, N for 1e-6 eV = 22
  Green-function rate: midgap 0.3222 /a, largest in gap 0.3904 /a
s = 0.54 eV: indirect gap = 0.0254 eV
  energy error N=20: 1.7840e-06 eV, N=40: 2.0496e-10 eV
  measured rate = 0.4016 /a, N for 1e-6 eV = 22
  Green-function rate: midgap 0.0873 /a, largest in gap 0.1128 /a
midgap Green function at s=0.54 eV, measured rate = 0.0873 /a
energy error / asymptotic law: N=20 1.0484, N=40 1.0244
A-site occupation = 0.341551, error at N=40 = -3.6201e-09
occupation error / asymptotic law at N=40 = 0.9920
Second chain t1, t2, delta = 1.0 0.4 0.3 eV, s = 0.5193 eV
  indirect gap = 0.0254 eV, kappa = 1.0163 /a
  measured rate = 1.0194 /a, N for 1e-6 eV = 10
Third chain t1, t2, delta = 0.5 0.3 0.3 eV, s = 0
  smallest direct gap = 0.7211 eV, kappa = 0.9002 /a
  measured rate = 0.9026 /a
Three-site cell: t12, t23, t31 = 0.7, 1.0, 1.0 eV; site energies 0, 0, 1.0 eV
  meeting energies E* = -0.6368, 1.3034 eV
  bands 1-2 meet at 0.1302 /a, bands 2-3 meet at 1.0470 /a
  measured rate: 1 filled 0.1307 /a, 2 filled 1.0498 /a
Bands +-(2+cos k) eV, energy error at N=6:
  coupling 0: below 1e-14 eV; coupling 0.3 eV: -1.543e-05 eV
Scalar hopping 0.05*0.8^|R| eV: own singularity at 0.2231 /a
  indirect gap = 0.7211 eV, measured energy rate = 0.2238 /a
s = 0.70 eV: indirect gap = -0.6146 eV (overlap)
  largest error N=40-60: 6.862e-04 eV, N=160-240: 6.099e-05 eV
  ratio of these errors = 11.25
verified
```
